\section{Tunnelling electroresistance from asymmetric electrode screening}

A ferroelectric film of thickness $d$ fills $0<x<d$ between electrode 1 at $x<0$ and electrode 2 at $x>d$. Its polarization points along $+x$ or along $-x$. The two electrodes screen the polarization charge differently, so reversal changes the tunnel barrier and with it the conductance. The derivation first treats two linearly screening electrodes. It then lets electrode 2 be a doped semiconductor that can be depleted.

\subsection{Premises and conventions}

The elementary charge is $e>0$, $V$ is the electrostatic potential, and an electron has potential energy $-eV$. All quantities depend on $x$ alone.

\begin{enumerate}
\item The polarization is $sP$ along $x$, with $P>0$ and $s=\pm1$. It is uniform and has the same magnitude in both states. The remaining response of the film is linear with relative permittivity $\epsilon_F$, so that $D=\epsilon_0\epsilon_F E+sP$. The film and its interfaces carry no free charge.
\item The bias tends to zero, so one Fermi level $E_F$ runs through the structure. For $P=0$ the bands are flat and $V=0$ everywhere. The film's conduction-band edge then lies at a height $\phi_0>0$ above $E_F$.
\item Electrons tunnel at $E_F$ with normal incidence and effective mass $m$. The transmission is the exponential WKB factor. The conductance $G_s$ is this factor times a prefactor that is the same for both $s$.
\end{enumerate}

The electroresistance is expressed as the ratio
\begin{equation}
\mathcal R=\frac{G_+}{G_-},
\label{eq:def}
\end{equation}
so $\mathcal R=1$ means that reversal leaves the conductance unchanged.

\subsection{Linear screening in an electrode}

Let electrode $i$ have background relative permittivity $\kappa_i$ and density of states $g_i$ per volume and energy at $E_F$. Where the potential is $V$, the band is lowered by $eV$ while $E_F$ stays fixed. For $e|V|$ small compared with the Fermi energy measured from the band edge, the electron density therefore rises by $g_i eV$. Poisson's equation becomes
\begin{equation}
\epsilon_0\kappa_i V''=e^2g_iV,
\qquad\text{or}\qquad
V''=\frac{V}{\lambda_i^2},\quad
\lambda_i^2=\frac{\epsilon_0\kappa_i}{e^2g_i}.
\label{eq:tf}
\end{equation}
Here $\lambda_i$ is the Thomas--Fermi length. Deep inside each electrode $V=0$, because the electrodes share one Fermi level and had flat bands at $P=0$. The decaying solutions are
\begin{equation}
V=V_1e^{x/\lambda_1}\ (x<0),\qquad
V=V_2e^{-(x-d)/\lambda_2}\ (x>d).
\end{equation}

The displacement just inside an electrode is $-\epsilon_0\kappa_iV'$. It equals the displacement $D$ in the film, since the interfaces carry no free charge. With the effective screening length $l_i=\lambda_i/\kappa_i$ this gives
\begin{equation}
V_1=-\frac{Dl_1}{\epsilon_0},\qquad
V_2=\frac{Dl_2}{\epsilon_0}.
\label{eq:v12}
\end{equation}

\subsection{The screening charge}

The film contains no free charge, so $D$ is uniform there and the field is $E=(D-sP)/(\epsilon_0\epsilon_F)$. The potential difference across the film is $-Ed$:
\begin{equation}
V_2-V_1=-\frac{(D-sP)d}{\epsilon_0\epsilon_F}.
\label{eq:loop}
\end{equation}
Inserting \eqref{eq:v12} and multiplying by $\epsilon_0\epsilon_F$ yields
\begin{equation}
D\left[\epsilon_F(l_1+l_2)+d\right]=sPd .
\end{equation}
Hence $D=s\sigma_s$, with
\begin{equation}
\sigma_s=\frac{Pd}{\epsilon_F(l_1+l_2)+d}.
\label{eq:sigma}
\end{equation}
By Gauss's law $\sigma_s$ is the magnitude of the screening charge per area in each electrode. It is smaller than $P$ because $l_1+l_2>0$, and it tends to $P$ as $d\to\infty$.

\subsection{The barrier in the two states}

The barrier height above $E_F$ is $\phi_s(x)=\phi_0-eV(x)$. The uniform field makes it linear in $x$, with end values
\begin{equation}
\phi_s(0)=\phi_0+s\frac{e\sigma_sl_1}{\epsilon_0},\qquad
\phi_s(d)=\phi_0-s\frac{e\sigma_sl_2}{\epsilon_0}.
\label{eq:ends}
\end{equation}
The mean of a linear function is half the sum of its end values:
\begin{equation}
\bar\phi_s=\phi_0+s\frac{e\sigma_s(l_1-l_2)}{2\epsilon_0}.
\end{equation}
Reversal from $s=+1$ to $s=-1$ thus changes the mean barrier by
\begin{equation}
\Delta\phi=\bar\phi_--\bar\phi_+
=\frac{e\sigma_s(l_2-l_1)}{\epsilon_0}.
\label{eq:dphi}
\end{equation}
The factor $1/2$ from the mean cancels against the factor 2 from the reversal. For $l_2>l_1$ the mean barrier is lower when the polarization points towards electrode 2.

\subsection{From barrier change to conductance ratio}

At a point where the barrier exceeds the electron energy by $\phi$, the WKB amplitude decays at the rate $\sqrt{2m\phi}/\hbar$. The transmission is the squared amplitude, so
\begin{equation}
G_s\propto\exp\left[-\frac{2\sqrt{2m}}{\hbar}
\int_0^d\sqrt{\phi_s(x)}\,dx\right].
\label{eq:wkb}
\end{equation}
Write $\phi_+=\phi_0+\delta(x)$. By \eqref{eq:ends} the deviation changes sign on reversal, so $\phi_-=\phi_0-\delta(x)$. The logarithm of \eqref{eq:def} is
\begin{equation}
\ln\mathcal R=\frac{2\sqrt{2m}}{\hbar}
\int_0^d\left[\sqrt{\phi_0-\delta}-\sqrt{\phi_0+\delta}\right]dx .
\label{eq:lnr}
\end{equation}
For $|\delta|<\phi_0$ the bracket can be expanded. Its even powers cancel:
\begin{equation}
\sqrt{\phi_0-\delta}-\sqrt{\phi_0+\delta}
=-\frac{\delta}{\sqrt{\phi_0}}-\frac{\delta^3}{8\phi_0^{5/2}}-\dots
\label{eq:odd}
\end{equation}
The first correction to the linear term is therefore of third order. The linear term requires the integral of $\delta$, which is $d(\bar\phi_+-\phi_0)=-d\,\Delta\phi/2$. To leading order,
\begin{equation}
\mathcal R=\exp\left[\frac{\sqrt{2m}\,d\,\Delta\phi}{\hbar\sqrt{\phi_0}}\right],
\qquad
\Delta\phi=\frac{e(l_2-l_1)}{\epsilon_0}\,
\frac{Pd}{\epsilon_F(l_1+l_2)+d}.
\label{eq:ter}
\end{equation}

For $l_1=l_2$ the exponent vanishes and $\mathcal R=1$. This also holds without the expansion: by \eqref{eq:ends} the barriers for $s=\pm1$ are then mirror images, and the integral in \eqref{eq:wkb} is the same for both. Exchanging $l_1$ and $l_2$ turns $\mathcal R$ into $1/\mathcal R$. For $d\gg\epsilon_F(l_1+l_2)$ the exponent grows in proportion to $d$, and for $d\ll\epsilon_F(l_1+l_2)$ in proportion to $d^2$.

\subsection{A semiconductor as electrode 2}

Let electrode 2 now be an n-type semiconductor with a uniform density $N$ of ionized donors and relative permittivity $\kappa$. Its electrons occupy one spin-degenerate parabolic band of the same mass $m$ at zero temperature. In the neutral bulk, $E_F$ lies above the band edge by
\begin{equation}
\zeta=\frac{\hbar^2}{2m}(3\pi^2N)^{2/3}.
\label{eq:zeta}
\end{equation}
With $v=eV/\zeta$, the local density in the Thomas--Fermi approximation is $n=N(1+v)^{3/2}$ for $v>-1$ and $n=0$ for $v\le-1$. Poisson's equation reads $\epsilon_0\kappa V''=e(n-N)$. Multiplication by $V'$ and integration from the bulk, where $V=V'=0$, gives
\begin{equation}
\frac{\epsilon_0\kappa V'^2}{2}=N\zeta\,f(v),\qquad
f(v)=\int_0^v\left[\frac{n(v')}{N}-1\right]dv'.
\label{eq:first}
\end{equation}
The integral is
\begin{equation}
f(v)=
\begin{cases}
\tfrac25\left[(1+v)^{5/2}-1\right]-v, & v\ge-1,\\[2pt]
-v-\tfrac25, & v\le-1.
\end{cases}
\label{eq:f}
\end{equation}
For small $v$, $f=\tfrac34v^2$ to leading order. Equation \eqref{eq:first} then gives $|V'|=|V|/\lambda_2$ with $\lambda_2^2=2\epsilon_0\kappa\zeta/(3e^2N)$. This is \eqref{eq:tf} with the density of states $g_2=3N/(2\zeta)$, so linear screening is recovered.

At the interface $D=-\epsilon_0\kappa V'$, hence $D^2=2\epsilon_0\kappa N\zeta f(v_2)$, where $v_2=eV_2/\zeta$ has the sign of $D$. Electrode 1 still obeys $V_1=-Dl_1/\epsilon_0$. The loop condition \eqref{eq:loop} becomes
\begin{equation}
\frac{D}{\epsilon_0}\left(l_1+\frac{d}{\epsilon_F}\right)+V_2
=\frac{sPd}{\epsilon_0\epsilon_F}.
\label{eq:loop2}
\end{equation}
Since $V_2$ increases with $D$, each $s$ has one solution, and $D$ has the sign of $s$.

\paragraph{Polarization towards the semiconductor.} For $s=+1$, $V_2>0$ and electrons accumulate. The upper line of \eqref{eq:f} expresses $D$ through $v_2$, and \eqref{eq:loop2} is one equation for $v_2$. The semiconductor adds no barrier, because its band edge stays below $E_F$.

\paragraph{Polarization away from the semiconductor.} For $s=-1$, write $D=-\sigma_-$ with $\sigma_->0$. If $-eV_2>\zeta$, a layer next to the interface is empty of electrons. The lower line of \eqref{eq:f} then gives
\begin{equation}
-eV_2=\frac{2\zeta}{5}+\frac{\sigma_-^2}{2\epsilon_0\kappa N},
\label{eq:bend}
\end{equation}
and \eqref{eq:loop2} becomes a quadratic equation,
\begin{equation}
\frac{\sigma_-^2}{2\epsilon_0\kappa eN}
+\frac{\sigma_-}{\epsilon_0}\left(l_1+\frac{d}{\epsilon_F}\right)
=\frac{Pd}{\epsilon_0\epsilon_F}-\frac{2\zeta}{5e},
\label{eq:quad}
\end{equation}
whose positive root is $\sigma_-$.

In the empty layer the band edge lies above $E_F$ by $w=-eV-\zeta$. This is the depletion barrier. It starts with $w=0$ at the turning point and reaches $w_0=-eV_2-\zeta$ at the interface. Let $z$ be the distance from the turning point towards the interface. Equations \eqref{eq:first} and \eqref{eq:f} give
\begin{equation}
\frac{dw}{dz}=\sqrt{\frac{2e^2N}{\epsilon_0\kappa}\,(w+b)},
\qquad b=\frac{3\zeta}{5}.
\label{eq:slope}
\end{equation}
Integration of $dz$ from $w=0$ to $w_0$ yields the width
\begin{equation}
W=\sqrt{\frac{2\epsilon_0\kappa}{e^2N}}
\left(\sqrt{w_0+b}-\sqrt b\right).
\label{eq:width}
\end{equation}
The additional WKB integral $J=\int_0^W\sqrt w\,dz$ follows by the same change of variable:
\begin{equation}
\begin{aligned}
J&=\sqrt{\frac{\epsilon_0\kappa}{2e^2N}}
\int_0^{w_0}\sqrt{\frac{w}{w+b}}\,dw\\
&=\sqrt{\frac{\epsilon_0\kappa}{2e^2N}}
\left[\sqrt{w_0(w_0+b)}-b\,\operatorname{arsinh}\sqrt{\frac{w_0}{b}}\right].
\end{aligned}
\label{eq:j}
\end{equation}
Differentiating the last bracket with respect to $w_0$ returns $\sqrt{w_0/(w_0+b)}$, and the bracket vanishes at $w_0=0$, which confirms the integral.

\paragraph{The complete ratio.} The film barrier is still linear between $\phi_s(0)=\phi_0-eV_1$ and $\phi_s(d)=\phi_0-eV_2$. For positive, unequal end values its WKB integral is
\begin{equation}
I_s=\int_0^d\sqrt{\phi_s}\,dx
=\frac{2d}{3}\,
\frac{\phi_s(d)^{3/2}-\phi_s(0)^{3/2}}{\phi_s(d)-\phi_s(0)}.
\label{eq:is}
\end{equation}
The exponents of film and depletion layer add for $s=-1$, so
\begin{equation}
\ln\mathcal R=\frac{2\sqrt{2m}}{\hbar}\left(I_--I_+\right)
+\frac{2\sqrt{2m}}{\hbar}\,J .
\label{eq:full}
\end{equation}
To first order in the interface potentials, $I_s=d\sqrt{\phi_0}+d(\bar\phi_s-\phi_0)/(2\sqrt{\phi_0})$. The film term is then $\sqrt{2m}\,d\,\Delta\phi/(\hbar\sqrt{\phi_0})$, the exponent of \eqref{eq:ter}, with $\Delta\phi=\bar\phi_--\bar\phi_+$ taken from the solutions of \eqref{eq:loop2}.

\subsection{Illustration: Pt on BaTiO$_3$ on Nb-doped SrTiO$_3$}

Electrode 1 is Pt and electrode 2 is Nb-doped SrTiO$_3$. The BaTiO$_3$ film has an assumed thickness of 5 unit cells with the $c$ axis along $x$. The compiled lattice constant $c=$ 4.034 \AA\ (Wikipedia, 300 K) gives $d=$ 2.02 nm. The ions are taken as fixed in each state, so $\epsilon_F$ is the compiled mean high-frequency constant 5.75 (He 2017). For the semiconductor, $\kappa=$ 310 is the compiled room-temperature static constant of SrTiO$_3$ (Hong 2013).

The other parameters are assumed: $P=$ 0.15 C\,m$^{-2}$, $l_1=$ 0.03 nm, $\phi_0=$ 1.2 eV, $N=$ 10²⁰ cm$^{-3}$, and $m$ equal to the free-electron mass. The results are those of this model.

Equation \eqref{eq:zeta} gives $\zeta=$ 0.0786 eV. Linear screening would give $\lambda_2=$ 3.00 nm and $l_2=$ 0.00966 nm, which is smaller than $l_1$. The corresponding interface energy $e\sigma_sl_2/\epsilon_0=$ 0.147 eV exceeds $\zeta$, which violates the premise of linear screening. The nonlinear equations are therefore used.

For $s=+1$ the root of \eqref{eq:loop2} is $v_2=$ 1.69, with $D=$ 0.135 C\,m$^{-2}$. For $s=-1$ the quadratic \eqref{eq:quad} gives $\sigma_-=$ 0.133 C\,m$^{-2}$ and $-eV_2=$ 0.232 eV. This exceeds $\zeta$, as the depleted solution requires. The film barriers are:

\begin{center}
\begin{tabular}{lccc}
State & $\phi_s(0)$ (eV) & $\phi_s(d)$ (eV) & $\bar\phi_s$ (eV)\\
$s=+1$ & 1.66 & 1.07 & 1.36\\
$s=-1$ & 0.750 & 1.43 & 1.09
\end{tabular}
\end{center}

The mean film barrier is lower for $s=-1$, so the film term favours polarization towards Pt. Its contribution to $\ln\mathcal R$ is −2.58 from \eqref{eq:is}, and −2.56 from the first-order expression.

The depletion barrier has height $w_0=$ 0.153 eV and width $W=$ 4.27 nm. By \eqref{eq:j} it contributes 10.6 to $\ln\mathcal R$. This outweighs the film term, and \eqref{eq:full} gives
$\mathcal R=$ 3000.
The model junction therefore conducts better with the polarization pointing towards the Nb-doped SrTiO$_3$. The depletion barrier reverses the preference set by the film alone.